# Why dimethylaluminium dimethylamide dimerizes through nitrogen rather than methyl bridges: test program

```python
"""Why [Me2Al(NMe2)]2 bridges through nitrogen and not through methyl.
Result under test: an N bridge holds two electron pairs for two Al-N contacts,
a methyl bridge one pair for two Al-C contacts, and the N bridge binds better.
Model molecules: H2Al-NH2 and H2Al-CH3, each dimerized through NH2 or CH3.
b = orbital coupling; D = depth of the bridge orbital below the Al orbital.
Energies of dimerization are negative when the dimer is bound.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["OPENBLAS_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, lib
from pyscf.data import elements

lib.num_threads(1)
KJ = const.physical_constants["Hartree energy"][0] * const.N_A / 1000


def energies(symbols, xyz, basis, n_core):
    """Density-fitted RHF and frozen-core MP2 (hartree), and the RHF object."""
    mol = gto.M(atom=[(s, tuple(r)) for s, r in zip(symbols, xyz)],
                basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    pt = mp.MP2(mf, frozen=n_core)
    pt.kernel()
    return mf.e_tot, pt.e_tot, mf


def best_length(symbols, build, middle, spread, n_core):
    """Al-X length of lowest MP2 energy, from a parabola through 3 points."""
    lengths = middle + spread * np.array([-1.0, 0.0, 1.0])
    scan = [energies(symbols, build(d), "6-31g*", n_core)[1] for d in lengths]
    curve, slope, _ = np.polyfit(lengths - middle, scan, 2)
    best = middle - slope / (2 * curve)
    assert curve > 0 and lengths[0] < best < lengths[2]
    hf, mp2, mf = energies(symbols, build(best), "6-31g*", n_core)
    assert (mp2 - min(scan)) * KJ < 0.5
    return best, hf, mp2, mf


def count_contacts(symbols, xyz):
    """Nearest-neighbour contacts, by distance in angstrom."""
    total = 0
    for i in range(len(symbols)):
        for j in range(i):
            pair = {symbols[i], symbols[j]}
            if pair == {"H"} or pair == {"Al"}:
                continue
            if "Al" in pair:
                limit = 1.85 if "H" in pair else 2.45
            else:
                limit = 1.3 if "H" in pair else 1.7
            total += np.linalg.norm(xyz[i] - xyz[j]) < limit
    return int(total)


def localize(mf, n_core):
    """Boys localization by pair rotations; best of two random starts."""
    mol = mf.mol
    valence = mf.mo_coeff[:, n_core:mol.nelectron // 2]
    dip = np.array([valence.T @ d @ valence for d in mol.intor("int1e_r")])
    rng = np.random.default_rng(4)
    n, best, best_u = valence.shape[1], -np.inf, None
    for _ in range(2):
        u = np.linalg.qr(rng.normal(size=(n, n)))[0]
        r = np.array([u.T @ d @ u for d in dip])
        for _ in range(80):
            largest = 0.0
            for i in range(n):
                for j in range(i):
                    diff, off = r[:, i, i] - r[:, j, j], r[:, i, j]
                    angle = 0.25 * np.arctan2(diff @ off,
                                              0.25*diff @ diff - off @ off)
                    largest = max(largest, abs(angle))
                    c, s = np.cos(angle), np.sin(angle)
                    rot = np.array([[c, -s], [s, c]])
                    u[:, [i, j]] = u[:, [i, j]] @ rot
                    r[:, :, [i, j]] = r[:, :, [i, j]] @ rot
                    r[:, [i, j], :] = rot.T @ r[:, [i, j], :]
            if largest < 1e-5:
                break
        score = sum(r[:, i, i] @ r[:, i, i] for i in range(n))
        if score > best:
            best, best_u = score, u.copy()
    return valence @ best_u


def bridge_pairs(mf, n_core):
    """Al shares (larger, smaller) of localized pairs not bound to any H."""
    mol = mf.mol
    w, v = np.linalg.eigh(mf.get_ovlp())
    orth = (v * np.sqrt(w)) @ v.T @ localize(mf, n_core)
    share = np.array([np.sum(orth[a:b]**2, axis=0)
                      for a, b in mol.aoslice_by_atom()[:, 2:4]])
    names = [mol.atom_pure_symbol(i) for i in range(mol.natm)]
    h_share = share[[i for i, s in enumerate(names) if s == "H"]].max(axis=0)
    al = share[[i for i, s in enumerate(names) if s == "Al"]]
    return np.sort(al[:, h_share < 0.12], axis=0)[::-1].T, orth.shape[1]


# Orbital model: diagonalization against the closed formulas.
def lowest_sum(matrix, pairs):
    return 2 * np.sum(np.linalg.eigvalsh(matrix)[:pairs])


def model_gains(depth, b=1.0):
    n_open = np.diag([0.0, -depth, -depth, 0.0])
    n_open[0, 1] = n_open[1, 0] = -b
    n_closed = n_open.copy()
    n_closed[2, 3] = n_closed[3, 2] = -b
    c_open = np.diag([0.0, -depth, 0.0])
    c_open[0, 1] = c_open[1, 0] = -b
    c_closed = c_open.copy()
    c_closed[1, 2] = c_closed[2, 1] = -b
    return (lowest_sum(n_open, 2) - lowest_sum(n_closed, 2),
            lowest_sum(c_open, 1) - lowest_sum(c_closed, 1))


for depth in np.linspace(0, 8, 33):
    p = depth / 2
    gain_n, gain_c = model_gains(depth)
    assert abs(gain_n - 2*(np.sqrt(p*p + 1) - p)) < 1e-10
    assert abs(gain_c - 2*(np.sqrt(p*p + 2) - np.sqrt(p*p + 1))) < 1e-10
    assert gain_n > gain_c
for depth in (0.0, 2.0):
    gain_n, gain_c = model_gains(depth)
    print(f"orbital model D={depth:.0f}b: gain N {gain_n:.3f} b, "
          f"methyl {gain_c:.3f} b")

# Valence-pair count of the real dimer, from its composition and linkages.
composition = {"Al": 2, "N": 2, "C": 8, "H": 24}
valence_electrons = {"Al": 3, "N": 5, "C": 4, "H": 1}
real_pairs = sum(composition[s]*valence_electrons[s] for s in composition)//2
links_n = {"C-H": 24, "N-C": 4, "Al-C terminal": 4, "Al-N bridge": 4}
links_c = {"C-H": 24, "N-C": 4, "Al-C terminal": 2, "Al-N terminal": 2,
           "Al-C bridge": 4}
lone_pairs_c = 2
assert real_pairs == sum(links_n.values())
assert real_pairs - lone_pairs_c == sum(links_c.values()) - 2
print(f"real dimer: valence pairs {real_pairs}")
print(f"real dimer, N bridges: contacts {sum(links_n.values())}, "
      f"bonding pairs {real_pairs}")
print(f"real dimer, methyl bridges: contacts {sum(links_c.values())}, "
      f"bonding pairs {real_pairs - lone_pairs_c}")

# Chosen group shapes in angstrom; only the Al-X length is optimized.
AL_H = np.array([[1.37, 0, -.80], [-1.37, 0, -.80]])
models = {
    "N": dict(symbols=["Al", "H", "H", "N", "H", "H"], angle=92.0,
              terminal=[[.84, 0, .55], [-.84, 0, .55]],
              bridging=[[0, .595, .817], [0, .595, -.817]],
              mono=(1.78, .06), dimer=(1.96, .08)),
    "methyl": dict(symbols=["Al", "H", "H", "C", "H", "H", "H"], angle=77.0,
                   terminal=[[0, 1.03, .37], [.892, -.515, .37],
                             [-.892, -.515, .37]],
                   bridging=[[0, .40, 1.015], [.879, .40, -.507],
                             [-.879, .40, -.507]],
                   mono=(1.97, .07), dimer=(2.15, .10)),
}


def build_monomer(model, length):
    x = np.array([0, 0, length])
    return np.vstack([np.zeros(3), AL_H, x, x + np.array(model["terminal"])])


def build_dimer(model, length):
    """One half and its inversion; the ring lies in the xy plane."""
    half_angle = np.radians(model["angle"] / 2)
    al = np.array([length * np.sin(half_angle), 0, 0])
    x = np.array([0, length * np.cos(half_angle), 0])
    half = np.vstack([al, al + [.80, 0, 1.38], al + [.80, 0, -1.38],
                      x, x + np.array(model["bridging"])])
    return np.vstack([half, -half])


results, dimers = {}, {}
for name, model in models.items():
    symbols = model["symbols"]
    n_half = len(symbols)
    mono_length, hf_mono, mp_mono, _ = best_length(
        symbols, lambda d: build_monomer(model, d), *model["mono"], 6)
    length, hf_dim, mp_dim, mf_dim = best_length(
        symbols * 2, lambda d: build_dimer(model, d), *model["dimer"], 12)
    xyz = dimers[name] = build_dimer(model, length)
    _, mp_own, _ = energies(symbols, xyz[:n_half], "6-31g*", 6)
    ghosts = symbols + ["ghost-" + s for s in symbols]
    _, mp_ghost, _ = energies(ghosts, xyz, "6-31g*", 6)
    bsse = 2 * (mp_own - mp_ghost) * KJ
    dimerization = (mp_dim - 2*mp_mono) * KJ
    deformation = 2 * (mp_own - mp_mono) * KJ
    interaction = (mp_dim - 2*mp_ghost) * KJ
    assert bsse > 0 and deformation > 0
    shares, n_pairs = bridge_pairs(mf_dim, 12)
    n_contacts = count_contacts(symbols * 2, xyz)
    if name == "N":
        assert len(shares) == 4 and n_contacts == n_pairs
        assert np.all(shares[:, 1] < 0.5 * shares[:, 0])
    else:
        assert len(shares) == 2 and n_contacts == n_pairs + 2
        assert np.all(shares[:, 1] > 0.9 * shares[:, 0])
    results[name] = ((hf_dim - 2*hf_mono)*KJ, dimerization,
                     dimerization + bsse)
    print(f"{name} model: electrons in dimer {mf_dim.mol.nelectron}")
    print(f"{name} model: valence pairs {n_pairs}, contacts {n_contacts}")
    print(f"{name} model: localized bridge pairs {len(shares)}")
    print(f"{name} bridge pair: shares on the two Al "
          f"{100*shares[:, 0].mean():.1f} and {100*shares[:, 1].mean():.1f} %")
    print(f"{name} model: terminal Al-X {mono_length:.3f} angstrom, "
          f"bridging {length:.3f} angstrom")
    print(f"{name} model: chosen Al-X-Al angle {model['angle']:.0f} degrees")
    print(f"{name} dimerization RHF: {results[name][0]:.1f} kJ/mol")
    print(f"{name} dimerization MP2: {dimerization:.1f} kJ/mol")
    print(f"{name} superposition error: {bsse:.1f} kJ/mol")
    print(f"{name} dimerization MP2 corrected: "
          f"{results[name][2]:.1f} kJ/mol")
    print(f"{name} deformation of two monomers: {deformation:.1f} kJ/mol")
    print(f"{name} interaction corrected: {interaction:.1f} kJ/mol")
    print(f"{name} interaction per bridge: {interaction/2:.1f} kJ/mol",
          flush=True)

exchange = [results["N"][k] - results["methyl"][k] for k in range(3)]
assert max(exchange) < -50
print(f"exchange to N bridges: RHF {exchange[0]:.1f} kJ/mol")
print(f"exchange to N bridges: MP2 {exchange[1]:.1f} kJ/mol")
print(f"exchange to N bridges: MP2 corrected {exchange[2]:.1f} kJ/mol")


# True isomers: put the other group on one terminal site of each Al.
def graft(dimer_xyz, bridge, n_bridge_h, turn):
    half = dimer_xyz[:4 + n_bridge_h]
    al = half[0]
    u = (half[1] - al) / np.linalg.norm(half[1] - al)
    w = (half[2] - al) - ((half[2] - al) @ u) * u
    w /= np.linalg.norm(w)
    v = np.cross(u, w)
    if bridge == "N":
        centre, new = al + 1.97*u, "C"
        phases, rise, radius = np.radians([-90, 30, 150]), .37, 1.03
    else:
        centre, new = al + 1.79*u, "N"
        phases, rise, radius = np.radians([turn, turn + 180]), .55, .84
    hydrogens = [centre + rise*u + radius*(np.cos(t)*v + np.sin(t)*w)
                 for t in phases]
    symbols = ["Al", "H", bridge] + ["H"]*n_bridge_h + [new]
    symbols += ["H"]*len(phases)
    new_half = np.vstack([al, half[2:], centre, hydrogens])
    return symbols * 2, np.vstack([new_half, -new_half])


n_isomer = graft(dimers["N"], "N", 2, 0)
c_isomers = [graft(dimers["methyl"], "C", 3, turn) for turn in (0, 90)]
assert all(sorted(n_isomer[0]) == sorted(c[0]) for c in c_isomers)
energy_n = energies(*n_isomer, "3-21g", 14)[1]
energy_c = min(energies(*c, "3-21g", 14)[1] for c in c_isomers)
isomer_gap = (energy_n - energy_c) * KJ
assert isomer_gap < -50
print(f"isomers [HAl(CH3)(NH2)]2, N minus methyl bridges, MP2/3-21G: "
      f"{isomer_gap:.0f} kJ/mol")

# Translational entropy lost when two real monomers pair in the vapour.
temperature, pressure_torr = 400.0, 1.0
pressure = pressure_torr * const.torr
monomer_mass = sum(count / 2 * elements.MASSES[elements.charge(s)]
                   for s, count in composition.items())


def translational_entropy(mass_u):
    thermal = const.k * temperature
    states = (2*np.pi*mass_u*const.atomic_mass*thermal/const.h**2)**1.5
    return const.R * (np.log(states * thermal / pressure) + 2.5)


entropy_loss = (2*translational_entropy(monomer_mass)
                - translational_entropy(2*monomer_mass))
print(f"vapour: {temperature:.0f} K, {pressure_torr:.0f} Torr, "
      f"monomer mass {monomer_mass:.2f} u")
print(f"translational entropy lost: {entropy_loss:.1f} J/(mol K)")
print(f"its free-energy cost: {temperature*entropy_loss/1000:.1f} kJ/mol")
print("checks complete")
```

Printed output:

```
orbital model D=0b: gain N 2.000 b, methyl 0.828 b
orbital model D=2b: gain N 0.828 b, methyl 0.636 b
real dimer: valence pairs 36
real dimer, N bridges: contacts 36, bonding pairs 36
real dimer, methyl bridges: contacts 36, bonding pairs 34
N model: electrons in dimer 48
N model: valence pairs 12, contacts 12
N model: localized bridge pairs 4
N bridge pair: shares on the two Al 20.6 and 2.0 %
N model: terminal Al-X 1.786 angstrom, bridging 1.985 angstrom
N model: chosen Al-X-Al angle 92 degrees
N dimerization RHF: -259.5 kJ/mol
N dimerization MP2: -280.7 kJ/mol
N superposition error: 64.2 kJ/mol
N dimerization MP2 corrected: -216.5 kJ/mol
N deformation of two monomers: 179.3 kJ/mol
N interaction corrected: -395.9 kJ/mol
N interaction per bridge: -197.9 kJ/mol
methyl model: electrons in dimer 48
methyl model: valence pairs 12, contacts 14
methyl model: localized bridge pairs 2
methyl bridge pair: shares on the two Al 17.2 and 17.2 %
methyl model: terminal Al-X 1.975 angstrom, bridging 2.147 angstrom
methyl model: chosen Al-X-Al angle 77 degrees
methyl dimerization RHF: -13.8 kJ/mol
methyl dimerization MP2: -65.8 kJ/mol
methyl superposition error: 32.5 kJ/mol
methyl dimerization MP2 corrected: -33.3 kJ/mol
methyl deformation of two monomers: 203.4 kJ/mol
methyl interaction corrected: -236.7 kJ/mol
methyl interaction per bridge: -118.3 kJ/mol
exchange to N bridges: RHF -245.7 kJ/mol
exchange to N bridges: MP2 -214.9 kJ/mol
exchange to N bridges: MP2 corrected -183.3 kJ/mol
isomers [HAl(CH3)(NH2)]2, N minus methyl bridges, MP2/3-21G: -352 kJ/mol
vapour: 400 K, 1 Torr, monomer mass 101.13 u
translational entropy lost: 218.9 J/(mol K)
its free-energy cost: 87.6 kJ/mol
checks complete
```
